# Capacitance of a Parallel-Plate Gap with One Sinusoidally Rough Plate: verification in Python

```python
"""
Result under test: a plate with profile h(x) = a*cos(q*x), facing a flat plate
at mean gap s across a uniform dielectric, has the capacitance per projected area
    C / C0 = 1 + (sigma^2 * q / s) * coth(q*s) + O(a^4),
with C0 = permittivity / s and sigma = a / sqrt(2).
The reference is a minimization of the field energy in the true rough gap.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.integrate import quad


def rough_fraction(sigma, q, s):
    """Derived second-order fractional rise of the capacitance."""
    return sigma**2 * q / (s * np.tanh(q * s))


def solve_gap(lower, upper, q, s, modes=12, degree=16):
    """Energy minimum at unit voltage; profiles are {harmonic: amplitude}.
    Returns C/C0, mean field at upper plate, and lower-plate fields at
    x = 0 and at half a period, all fields in units of voltage / s."""
    def wave(profile, theta):
        height = np.zeros_like(theta)
        slope = np.zeros_like(theta)
        for k, amp in profile.items():
            height += amp * np.cos(k * theta)
            slope -= amp * k * q * np.sin(k * theta)
        return height, slope

    def gradient(theta, u):
        # u runs from 0 on the lower surface to 1 on the upper surface
        low, dlow = wave(lower, theta)
        up, dup = wave(upper, theta)
        gap = s + up - low
        n = np.arange(degree)
        m = np.arange(modes)
        leg = legvander(2 * u - 1, degree + 1)
        bub = leg[:, n + 2] - leg[:, n]
        dbub = 2 * (2 * n + 3) * leg[:, n + 1]
        cosine = np.cos(np.outer(theta, m))
        dcosine = -m * q * np.sin(np.outer(theta, m))
        size = len(theta)
        du = (cosine[:, :, None] * dbub[:, None, :]).reshape(size, -1)
        dx = (dcosine[:, :, None] * bub[:, None, :]).reshape(size, -1)
        du = np.hstack([np.ones((size, 1)), du])
        dx = np.hstack([np.zeros((size, 1)), dx])
        tilt = (dlow + u * (dup - dlow)) / gap
        return dx - du * tilt[:, None], du / gap[:, None], gap

    n_theta = 40
    theta_line = np.pi * (np.arange(n_theta) + 0.5) / n_theta
    nodes, weights = leggauss(24)
    theta = np.repeat(theta_line, len(nodes))
    u = np.tile((nodes + 1) / 2, n_theta)
    w = np.tile(weights / 2, n_theta) / n_theta
    gx, gz, gap = gradient(theta, u)
    root = np.sqrt(w * gap)[:, None]
    matrix = np.vstack([gx * root, gz * root])
    coeff = np.linalg.lstsq(matrix[:, 1:], -matrix[:, 0], rcond=None)[0]
    full = np.concatenate([[1.0], coeff])
    ratio = s * np.sum((matrix @ full)**2)
    top = gradient(theta_line, np.ones(n_theta))[1] @ full
    ends = gradient(np.array([0.0, np.pi]), np.zeros(2))[1] @ full
    return ratio, s * top.mean(), s * ends[0], s * ends[1]


def strip_capacitance(height, s, panels=240):
    """Capacitance per length / permittivity of two thin facing strips,
    by boundary elements with exact panel integrals."""
    edge = -0.5 * height * np.cos(np.linspace(0, np.pi, panels + 1))
    mid = 0.5 * (edge[1:] + edge[:-1])

    def primitive(t):
        own = t * np.log(np.abs(t)) - t
        other = 0.5 * t * np.log(t**2 + s**2) - t + s * np.arctan(t / s)
        return own - other

    kernel = (primitive(edge[None, 1:] - mid[:, None])
              - primitive(edge[None, :-1] - mid[:, None]))
    density = np.linalg.solve(-kernel / (2 * np.pi), np.full(panels, 0.5))
    return np.sum(density * np.diff(edge))


# --- second-order coefficient, extrapolated to zero amplitude
worst = 0.0
for qs in (0.3, 1.0, 3.0, 6.0):
    amp = 0.05 * min(1.0, 1 / qs)
    f1, f2 = [(solve_gap({1: b}, {}, qs, 1.0)[0] - 1) / (b**2 / 2)
              for b in (amp, amp / 2)]
    numeric = (4 * f2 - f1) / 3
    worst = max(worst, abs(numeric / rough_fraction(1.0, qs, 1.0) - 1))
assert worst < 1e-4

# --- the remainder is of fourth order in the amplitude
rest = [solve_gap({1: b}, {}, 6.0, 1.0)[0] - 1
        - rough_fraction(b / np.sqrt(2), 6.0, 1.0) for b in (0.02, 0.01)]
remainder_ratio = rest[0] / rest[1]
assert abs(remainder_ratio - 16) < 0.6

# --- flux at the flat plate gives the same capacitance as the energy
ratio, flux, _, _ = solve_gap({1: 0.1}, {}, 3.0, 1.0)
assert abs(ratio - flux) < 1e-5

# --- first-order field modulation on the rough surface
_, _, crest, trough = solve_gap({1: 0.01}, {}, 3.0, 1.0)
assert abs((crest - trough) / 2 / (0.01 * 3 / np.tanh(3.0)) - 1) < 2e-3


# --- analytic potential meets the rough boundary with a third-order residual
def boundary_residual(a, q=3.0, s=1.0):
    x = np.linspace(0, 2 * np.pi / q, 401)
    z = a * np.cos(q * x)
    first = np.cos(q * x) * np.sinh(q * (s - z)) / np.sinh(q * s)
    second = ((s - z) / s + np.cos(2 * q * x)
              * np.sinh(2 * q * (s - z)) / np.sinh(2 * q * s))
    phi = z / s - a / s * first - a**2 * q / (2 * s * np.tanh(q * s)) * second
    return np.max(np.abs(phi))


residual_ratio = boundary_residual(0.002) / boundary_residual(0.001)
assert abs(residual_ratio - 8) < 0.3

# --- long waves: average of the local inverse gap, at finite amplitude
local = quad(lambda t: 1 / (1 - 0.3 * np.cos(t)), 0, np.pi)[0] / np.pi
assert abs(solve_gap({1: 0.3}, {}, 0.05, 1.0)[0] - local) < 2e-4

# --- short waves: shift of the electrical plane does not depend on the gap
shifts = [g * (1 - 1 / solve_gap({1: 0.05}, {}, 4.0, g)[0]) for g in (1.5, 2.0)]
assert abs(shifts[0] / shifts[1] - 1) < 1e-3

# --- contributions of different harmonics add at second order
g1, g2 = [(solve_gap({1: b, 3: b / 2}, {}, 1.0, 1.0)[0] - 1) / b**2
          for b in (0.04, 0.02)]
summed = (rough_fraction(np.sqrt(0.5), 1.0, 1.0)
          + rough_fraction(0.5 * np.sqrt(0.5), 3.0, 1.0))
harmonic_error = abs((4 * g2 - g1) / 3 / summed - 1)
assert harmonic_error < 1e-3

# --- strip solver against the wide-strip asymptotic law (finite-width rest)
wide = 10 + (1 + np.log(2 * np.pi * 10)) / np.pi
assert abs(strip_capacitance(10.0, 1.0) / wide - 1) < 0.01

# --- worked example: copper sidewalls in a low-k dielectric, lengths in nm
s, height, sigma, wavelength = 20.0, 40.0, 1.5, 40.0
k_rel, volt = 3.0, 0.7
q = 2 * np.pi / wavelength
a = np.sqrt(2) * sigma
fraction = rough_fraction(sigma, q, s)
solved, _, crest, trough = solve_gap({1: a}, {}, q, s)
c_flat = const.epsilon_0 * k_rel * height / s * 1e12     # aF per micrometre
theta = np.linspace(0, 2 * np.pi, 2000, endpoint=False)
area_rise = np.mean(np.sqrt(1 + (a * q * np.sin(theta))**2)) - 1
local_rise = np.mean(1 / (1 - a / s * np.cos(theta))) - 1
field = volt / s * 10                                    # MV/cm
peak = field * crest

# neglected effects
edge_rise = strip_capacitance(height, s) / (height / s) - 1
parallel = solve_gap({1: a}, {1: a}, q, s)[0] - 1
mirrored = solve_gap({1: a}, {1: -a}, q, s)[0] - 1
t_damage, k_damage = 1.0, 5.0
damage_rise = s / (s - 2 * t_damage + 2 * t_damage * k_rel / k_damage) - 1
density = 8.5e28                                         # per cubic metre
fermi = const.hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * const.m_e)
screen = np.sqrt(2 * const.epsilon_0 * fermi / (3 * density * const.e**2)) * 1e9
screen_change = s / (s + 2 * k_rel * screen) - 1
breakdown = 5.0                                          # MV/cm
barrier, temperature, k_optical = 1.5, 378.0, 2.0        # eV, K
narrow = s - a
action = 2 * quad(lambda z: np.sqrt(2 * const.m_e * const.e
                  * (barrier - volt * z / narrow)) / const.hbar * 1e-9,
                  0, narrow)[0]
log_tunnel = -action / np.log(10)
lowering = np.sqrt(const.e * peak * 1e8
                   / (4 * np.pi * const.epsilon_0 * k_optical))
richardson = 4 * np.pi * const.m_e * const.k**2 * const.e / const.h**3
leak = richardson * temperature**2 * np.exp(
    -(barrier - lowering) * const.e / (const.k * temperature))
hold_time = const.epsilon_0 * k_rel * field * 1e8 / leak

print("TESTS")
print(f"largest relative error of coefficient: {worst:.1e}")
print(f"remainder ratio on halving amplitude: {remainder_ratio:.2f}")
print(f"boundary residual ratio on halving: {residual_ratio:.2f}")
print(f"relative error, sum of two harmonics: {harmonic_error:.1e}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"mean gap s: {s:.0f} nm")
print(f"line height: {height:.0f} nm")
print(f"rms roughness sigma: {sigma:.1f} nm")
print(f"roughness wavelength: {wavelength:.0f} nm")
print(f"relative permittivity: {k_rel:.1f}")
print(f"voltage: {volt:.1f} V")
print("EXAMPLE RESULTS")
print(f"amplitude a: {a:.3f} nm")
print(f"wavenumber q: {q:.4f} 1/nm")
print(f"q*s: {q*s:.4f}; coth(q*s): {1/np.tanh(q*s):.5f}")
print(f"q*sigma: {q*sigma:.3f}; sigma/s: {sigma/s:.3f}")
print(f"capacitance rise, formula: {100*fraction:.3f} %")
print(f"capacitance rise, full solution: {100*(solved-1):.3f} %")
print(f"shift of electrical plane, formula: {fraction*s:.3f} nm")
print(f"rise from local gap average: {100*local_rise:.3f} %")
print(f"rise of surface area: {100*area_rise:.3f} %")
print(f"flat-wall capacitance: {c_flat:.2f} aF/um")
print(f"added by roughness, formula: {c_flat*fraction:.3f} aF/um")
print(f"mean field V/s: {field:.3f} MV/cm")
print(f"crest field / mean, first order: {1+a*q/np.tanh(q*s):.3f}")
print(f"crest field / mean, full solution: {crest:.3f}")
print(f"trough field / mean, full solution: {trough:.3f}")
print("NEGLECTED EFFECTS")
print(f"edge fields, thin strips, baseline: {100*edge_rise:+.0f} %")
print(f"roughness rise diluted by edges: {100*fraction/(1+edge_rise):.2f} %")
print(f"both walls rough, parallel: {100*parallel:+.2f} %")
print(f"both walls rough, mirrored: {100*mirrored:+.2f} %")
print(f"damaged layer per wall (rough): {t_damage:.0f} nm")
print(f"its relative permittivity (rough): {k_damage:.0f}")
print(f"damaged layers, baseline: {100*damage_rise:+.1f} %")
print(f"copper electron density (rough): {density*1e-6:.1e} 1/cm3")
print(f"Thomas-Fermi length of copper: {screen:.3f} nm")
print(f"field penetration, Thomas-Fermi, baseline: {100*screen_change:+.1f} %")
print(f"crest field, edges left out: {peak:.2f} MV/cm")
print(f"breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"that crest field / breakdown field: {peak/breakdown:.2f}")
print(f"electron barrier (rough): {barrier:.1f} eV")
print(f"narrowest gap: {narrow:.2f} nm")
print(f"log10 of tunnelling (free mass, no image force): {log_tunnel:.0f}")
print(f"temperature of use: {temperature:.0f} K")
print(f"optical permittivity (rough): {k_optical:.0f}")
print(f"barrier lowering at crest: {lowering:.2f} eV")
print(f"stored charge / initial thermionic current: {hold_time:.0e} s")
print("tests ok")
```

Running it gives:

```
TESTS
largest relative error of coefficient: 9.6e-07
remainder ratio on halving amplitude: 15.92
boundary residual ratio on halving: 8.03
relative error, sum of two harmonics: 1.6e-06
EXAMPLE INPUTS (rough typical values)
mean gap s: 20 nm
line height: 40 nm
rms roughness sigma: 1.5 nm
roughness wavelength: 40 nm
relative permittivity: 3.0
voltage: 0.7 V
EXAMPLE RESULTS
amplitude a: 2.121 nm
wavenumber q: 0.1571 1/nm
q*s: 3.1416; coth(q*s): 1.00374
q*sigma: 0.236; sigma/s: 0.075
capacitance rise, formula: 1.774 %
capacitance rise, full solution: 1.758 %
shift of electrical plane, formula: 0.355 nm
rise from local gap average: 0.567 %
rise of surface area: 2.721 %
flat-wall capacitance: 53.13 aF/um
added by roughness, formula: 0.942 aF/um
mean field V/s: 0.350 MV/cm
crest field / mean, first order: 1.334
crest field / mean, full solution: 1.350
trough field / mean, full solution: 0.688
NEGLECTED EFFECTS
edge fields, thin strips, baseline: +63 %
roughness rise diluted by edges: 1.09 %
both walls rough, parallel: +3.24 %
both walls rough, mirrored: +3.92 %
damaged layer per wall (rough): 1 nm
its relative permittivity (rough): 5
damaged layers, baseline: +4.2 %
copper electron density (rough): 8.5e+22 1/cm3
Thomas-Fermi length of copper: 0.055 nm
field penetration, Thomas-Fermi, baseline: -1.6 %
crest field, edges left out: 0.47 MV/cm
breakdown field (rough): 5 MV/cm
that crest field / breakdown field: 0.09
electron barrier (rough): 1.5 eV
narrowest gap: 17.88 nm
log10 of tunnelling (free mass, no image force): -85
temperature of use: 378 K
optical permittivity (rough): 2
barrier lowering at crest: 0.18 eV
stored charge / initial thermionic current: 2e+03 s
tests ok
```
